**Quarter-wave resonance of a porous film, with substrate damping and cap loading**

For a film of thickness \(h\) and longitudinal sound speed \(v\), bonded to a rigid substrate and free on top, the fundamental frequency of longitudinal vibration is \(v/(4h)\), which is 3.125 GHz for 200 nm and 2500 m/s. The program asserts that a discrete chain of masses and springs reproduces the first three modes, and also the lowest mode with a 5 nm copper cap, 2.644 GHz. It simulates the film and a thick copper substrate together in time, and asserts that the period and the decay agree with \(4h/v\) and with the amplitude decay rate \((v/h)\operatorname{artanh}(Z_f/Z_s)\). Here \(Z_f\) and \(Z_s\) are the acoustic impedances, density times sound speed, of film and copper. The simulated period is 320.02 ps, and 0.7502 of the amplitude remains after each period. A further assertion checks the longitudinal modulus by inverting the elastic compliance matrix. The output also lists the frequency range for the assumed input errors, 2.91 to 3.35 GHz, and the result of using Young's modulus in place of the longitudinal modulus, 2.85 GHz.

## Numerical verification

```python
"""Thickness resonance of a porous film on a stiff substrate.

Result under test: a film of thickness h and longitudinal sound speed v,
bonded to a rigid base and free above, has its longitudinal
fundamental at f = v/(4 h).
A substrate of finite but higher impedance Z_s, so thick that no echo
returns from its far side, leaves this frequency unchanged
and damps the amplitude at the rate (v/h) artanh(Z_f/Z_s),
where Z = density * sound speed and Z_f belongs to the film.
A thin cap of areal mass m gives x tan(x) = density*h/m with x = k h.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# Film: rough values for a porous organosilicate dielectric
thickness = 200e-9
speed = 2500.0
density = 1200.0
poisson = 0.25
pore_diameter = 2e-9
# Copper: rough values for a polycrystal
copper_density = 8900.0
copper_speed = 4700.0
cap_thickness = 5e-9
# Assumed fractional errors of the inputs
speed_error = 0.05
thickness_error = 0.02

# Derived formulas
frequency = speed / (4 * thickness)
period = 1 / frequency
wavelength = speed / frequency
modulus = density * speed**2
young = modulus * (1 + poisson) * (1 - 2 * poisson) / (1 - poisson)
film_impedance = density * speed
copper_impedance = copper_density * copper_speed
ratio = film_impedance / copper_impedance
decay_rate = speed / thickness * np.arctanh(ratio)
quality = np.pi / (4 * np.arctanh(ratio))
amplitude_left = np.exp(-decay_rate * period)
cap_mass = copper_density * cap_thickness
mass_ratio = cap_mass / (density * thickness)
capped_root = brentq(lambda x: x * np.sin(x) * mass_ratio - np.cos(x),
                     1e-6, np.pi / 2)
capped_frequency = capped_root * speed / (2 * np.pi * thickness)
young_frequency = np.sqrt(young / density) / (4 * thickness)
low_frequency = (speed * (1 - speed_error)
                 / (4 * thickness * (1 + thickness_error)))
high_frequency = (speed * (1 + speed_error)
                  / (4 * thickness * (1 - thickness_error)))


def discrete_modes(top_mass, cells=800, count=3):
    """Frequencies of a chain of masses and springs, fixed at the bottom."""
    dz = thickness / cells
    mass = np.full(cells, density * dz)
    mass[-1] = density * dz / 2 + top_mass
    stiffness = np.full(cells, 2 * modulus / dz)
    stiffness[-1] = modulus / dz
    coupling = -modulus / dz / np.sqrt(mass[:-1] * mass[1:])
    squares = eigh_tridiagonal(stiffness / mass, coupling,
                               eigvals_only=True, select="i",
                               select_range=(0, count - 1))
    return np.sqrt(squares) / (2 * np.pi)


def simulate_ringing(cells=400, courant=0.5):
    """Release a stretched film on copper; return period and decay.

    Each cell has the same sound travel time. The copper is deep enough
    that no echo from its far end reaches the film during the run.
    """
    copper_cells = 4 * cells
    impedance = np.concatenate([np.full(copper_cells, copper_impedance),
                                np.full(cells, film_impedance)])
    inertia = np.zeros(impedance.size + 1)
    inertia[:-1] += impedance / 2
    inertia[1:] += impedance / 2
    displacement = np.zeros(inertia.size)
    height = np.arange(cells + 1) / cells
    displacement[copper_cells:] = np.sin(np.pi * height / 2)

    def increment(u):
        tension = impedance * np.diff(u)
        force = np.zeros(u.size)
        force[:-1] += tension
        force[1:] -= tension
        return courant**2 * force / inertia

    steps = int(7 * cells / courant)
    time_step = courant * thickness / speed / cells
    previous = displacement
    current = previous + increment(previous) / 2
    top = [previous[-1], current[-1]]
    for _ in range(steps - 1):
        following = 2 * current - previous + increment(current)
        previous, current = current, following
        top.append(current[-1])
    top = np.array(top)
    before = np.where(top[:-1] * top[1:] < 0)[0]
    crossings = before + top[before] / (top[before] - top[before + 1])
    measured_period = (crossings[2] - crossings[0]) * time_step
    half = int(4 * cells / courant)
    measured_decay = top[half:].min() / top[:half].min()
    return measured_period, measured_decay


# Test: bare film, first three modes from the discrete chain
modes = discrete_modes(0.0)
assert np.allclose(modes, frequency * np.array([1, 3, 5]), rtol=1e-4)

# Test: capped film from the same chain with a mass on top
capped_mode = discrete_modes(cap_mass)[0]
assert abs(capped_mode / capped_frequency - 1) < 1e-4

# Test: film and copper simulated together in time
# (tolerance covers grid dispersion at the kinks of the wave)
ringing_period, ringing_decay = simulate_ringing()
assert abs(ringing_period / period - 1) < 3e-3
assert abs(ringing_decay / amplitude_left - 1) < 5e-3

# Test: longitudinal modulus by inverting the compliance matrix
compliance = ((1 + poisson) * np.eye(3) - poisson * np.ones((3, 3))) / young
assert abs(np.linalg.inv(compliance)[0, 0] / modulus - 1) < 1e-10

print("INPUTS")
print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"film longitudinal sound speed: {speed:.0f} m/s")
print(f"film density (rough): {density/1e3:.1f} g/cm3")
print(f"film Poisson ratio (rough): {poisson:.2f}")
print(f"copper density (rough): {copper_density/1e3:.1f} g/cm3")
print(f"copper sound speed (rough): {copper_speed:.0f} m/s")
print("RESONANCE")
print(f"fundamental frequency: {frequency/1e9:.3f} GHz")
print(f"period: {period*1e12:.0f} ps")
print(f"round-trip time: {2*thickness/speed*1e12:.0f} ps")
print(f"wavelength in film: {wavelength*1e9:.0f} nm")
print("discrete chain, modes 1 to 3: "
      + ", ".join(f"{f/1e9:.3f}" for f in modes) + " GHz")
print(f"longitudinal modulus: {modulus/1e9:.2f} GPa")
print(f"Young's modulus: {young/1e9:.2f} GPa")
print("COPPER SUBSTRATE")
print(f"film impedance: {film_impedance/1e6:.2f} MPa s/m")
print(f"copper impedance: {copper_impedance/1e6:.2f} MPa s/m")
print(f"impedance ratio film/copper: {ratio:.4f}")
print(f"amplitude decay rate: {decay_rate/1e9:.3f} 1/ns")
print(f"amplitude 1/e time: {1e9/decay_rate:.2f} ns")
print(f"quality factor, radiation only: {quality:.1f}")
print(f"amplitude left after one period, formula: {amplitude_left:.4f}")
print(f"amplitude left after one period, simulated: {ringing_decay:.4f}")
print(f"simulated period: {ringing_period*1e12:.2f} ps")
print("NEGLECTED EFFECTS")
print(f"copper cap thickness: {cap_thickness*1e9:.0f} nm")
print(f"cap mass / film mass: {mass_ratio:.3f}")
print(f"capped root k h: {capped_root:.4f} rad")
print(f"capped frequency: {capped_frequency/1e9:.3f} GHz")
print(f"capped frequency, discrete chain: {capped_mode/1e9:.3f} GHz")
print(f"shift by cap: {100*(capped_frequency/frequency-1):.1f} %")
print(f"assumed speed error: {100*speed_error:.0f} %")
print(f"assumed thickness error: {100*thickness_error:.0f} %")
print(f"lowest frequency within errors: {low_frequency/1e9:.2f} GHz")
print(f"highest frequency within errors: {high_frequency/1e9:.2f} GHz")
print(f"frequency if E replaces M: {young_frequency/1e9:.2f} GHz")
print(f"shift if E replaces M: {100*(young_frequency/frequency-1):.1f} %")
print(f"pore diameter (rough): {pore_diameter*1e9:.0f} nm")
print(f"pore diameter / wavelength: {pore_diameter/wavelength:.4f}")
print("no test failed")
```

It prints:

```
INPUTS
film thickness: 200 nm
film longitudinal sound speed: 2500 m/s
film density (rough): 1.2 g/cm3
film Poisson ratio (rough): 0.25
copper density (rough): 8.9 g/cm3
copper sound speed (rough): 4700 m/s
RESONANCE
fundamental frequency: 3.125 GHz
period: 320 ps
round-trip time: 160 ps
wavelength in film: 800 nm
discrete chain, modes 1 to 3: 3.125, 9.375, 15.625 GHz
longitudinal modulus: 7.50 GPa
Young's modulus: 6.25 GPa
COPPER SUBSTRATE
film impedance: 3.00 MPa s/m
copper impedance: 41.83 MPa s/m
impedance ratio film/copper: 0.0717
amplitude decay rate: 0.898 1/ns
amplitude 1/e time: 1.11 ns
quality factor, radiation only: 10.9
amplitude left after one period, formula: 0.7502
amplitude left after one period, simulated: 0.7502
simulated period: 320.02 ps
NEGLECTED EFFECTS
copper cap thickness: 5 nm
cap mass / film mass: 0.185
capped root k h: 1.3292 rad
capped frequency: 2.644 GHz
capped frequency, discrete chain: 2.644 GHz
shift by cap: -15.4 %
assumed speed error: 5 %
assumed thickness error: 2 %
lowest frequency within errors: 2.91 GHz
highest frequency within errors: 3.35 GHz
frequency if E replaces M: 2.85 GHz
shift if E replaces M: -8.7 %
pore diameter (rough): 2 nm
pore diameter / wavelength: 0.0025
no test failed
```
